# Why Off-Diagonal Blocks Tolerate Single Precision: Vanishing Sensitivity, Not Vanishing Error

An electronic-structure calculation that needs the lowest $N$ states of a large Hamiltonian often refines all of them together. A filter suppresses the unwanted high states. The surviving vectors are then made orthonormal and rotated into approximate eigenvectors by solving a small $N\times N$ problem. Forming the small matrices takes of order $nN^2$ operations for vectors of length $n$, and for many states this becomes a leading cost. Near convergence the matrices are almost diagonal, which makes it attractive to compute their off-diagonal blocks in single precision.

One argument for doing so runs: the off-diagonal entries tend to zero, so their absolute rounding errors vanish with them. This holds for rounding a number that is already known. It is false for a number computed as a single-precision scalar product. There the error stays finite, and what vanishes is the response of the eigenvalues to it. The distinction decides which quantities are safe, which are not, and when double precision must return.

## Setting and conventions

Let $H$ be real and symmetric, and let the columns $x_i$ of $X$ have unit norm. With $Y=HX$, define
$$S=X^TX,\qquad G=X^TY .$$
The small problem is $Gc=\lambda Sc$. Since $S_{ii}=1$, the diagonal $\theta_i=G_{ii}$ holds the energy expectation values.

The products $HX$, the diagonals of $S$ and $G$, the small eigenproblem and the rotation of $X$ are done in double precision. The off-diagonal entries are computed in single precision and carry errors $E$ and $F$:
$$\hat S=S+E,\qquad \hat G=G+F,\qquad E_{ii}=F_{ii}=0 .$$
Both errors are symmetric, because one triangle is computed and mirrored. Double-precision errors are neglected beside them, and underflow is assumed absent.

The formulas below use diagonal blocks of size one. For larger blocks, first diagonalize each block in double precision. That rotation acts within blocks, so the error-free diagonal blocks stay error-free.

## The error that does not vanish

Let $u=2^{-24}\approx 6.0\times10^{-8}$ be the unit roundoff of single precision. Rounding a known entry costs at most $u|S_{ij}|$, which does vanish with the entry.

A scalar product is different. Each term $x_{ki}x_{kj}$ suffers two input roundings, one rounding of the product and at most $n-1$ roundings in the additions. Each multiplies the term by a factor $1+\delta$ with $|\delta|\le u$. At most $n+2$ such factors accumulate, whatever the order of summation, and their product differs from one by at most $\gamma_{n+2}$, where $\gamma_k=ku/(1-ku)$. Summing the magnitudes of the term errors gives
$$|E_{ij}|\le\gamma_{n+2}\sum_k|x_{ki}||x_{kj}|,\qquad |F_{ij}|\le\gamma_{n+2}\sum_k|x_{ki}||y_{kj}| .$$

The sums contain magnitudes. Two orthogonal vectors that overlap in space have large positive and negative terms that cancel in $S_{ij}$ but not in the bound. The bound alone does not prove that an error is present, so the size has to be measured.

The example is a particle in one dimension, in atomic units, with potential
$$v(x)=\tfrac12x^2+0.7\,e^{-(x-0.8)^2},$$
on 200 grid points from $-8$ to $8$ bohr, with the second derivative replaced by three-point differences. The lowest eight states are sought. Trial vectors are the eigenvectors plus a fixed random mixture of the lowest twenty, multiplied by an amplitude $t$ and then normalized. Reducing $t$ imitates convergence. The table gives maximum errors over the off-diagonal overlaps, which are dimensionless, and over the eight eigenvalues.

| $t$ | storage | arithmetic | eigenvalue (hartree) |
|---|---|---|---|
| $10^{-2}$ | $1.1\times10^{-9}$ | $1.0\times10^{-7}$ | $2.7\times10^{-8}$ |
| $10^{-4}$ | $9.0\times10^{-12}$ | $1.2\times10^{-7}$ | $1.2\times10^{-10}$ |
| $10^{-6}$ | $9.0\times10^{-14}$ | $6.1\times10^{-8}$ | $2.0\times10^{-12}$ |
| $10^{-8}$ | $7.8\times10^{-16}$ | $5.5\times10^{-8}$ | $3.2\times10^{-13}$ |

The storage error falls in step with $t$. The arithmetic error hardly moves: at the last row it exceeds the largest true overlap, $3.8\times10^{-8}$, so at least one computed entry is wrong by more than its true value. Yet the eigenvalue error has fallen by a factor of nearly $10^5$.

More careful summation would not remove the floor. If the inputs are rounded to single precision and everything else is done in double, the error at $t=10^{-8}$ is still $7.7\times10^{-9}$.

The same caution applies to communication. If $S_{ij}=\sum_p s_p$ is assembled from partial sums on several processors, rounding each $s_p$ before the reduction costs up to $u\sum_p|s_p|$. The partial sums need not be small when their total is. Rounding the finished total is the harmless operation.

## Why the eigenvalues tolerate it

Take the eigenvalue near $\theta_i$, assume it is well separated from the others, and set $c_i=1$. Row $j\ne i$ of $(G-\lambda S)c=0$ reads
$$(G_{ij}-\lambda S_{ij})+(\theta_j-\lambda)c_j+\sum_{k\ne i,j}(G_{jk}-\lambda S_{jk})c_k=0 .$$
The last sum multiplies small entries by small coefficients, so it is of second order. To first order $\lambda$ may be replaced by $\theta_i$. With
$$W_{ij}=G_{ij}-\theta_iS_{ij}$$
this gives $c_j=W_{ij}/(\theta_i-\theta_j)$. Row $i$ reads
$$\theta_i-\lambda+\sum_{j\ne i}(G_{ij}-\lambda S_{ij})c_j=0 .$$
Inserting $c_j$ yields, up to third-order terms,
$$\lambda_i=\theta_i+\sum_{j\ne i}\frac{W_{ij}^2}{\theta_i-\theta_j}.$$

The rounding errors replace $W_{ij}$ by $W_{ij}+d_{ij}$, where
$$d_{ij}=F_{ij}-\theta_iE_{ij}.$$
The values $\theta_i$ do not change, because the diagonal is in double precision. Expanding the square and subtracting the error-free result gives
$$\Delta\lambda_i=\sum_{j\ne i}\frac{2W_{ij}d_{ij}+d_{ij}^2}{\theta_i-\theta_j}.$$

This is the reason for the tolerance. The derivative of $\lambda_i$ with respect to an off-diagonal error is proportional to $W_{ij}$, and $W_{ij}$ tends to zero as the vectors approach eigenvectors. The error $d_{ij}$ need not shrink. Once $|W_{ij}|$ is well below $|d_{ij}|/2$, the quadratic term dominates and further convergence brings no gain. That floor is of order $d^2$ divided by a level spacing, far below $u$ for levels of order one hartree apart.

One pair shows the arithmetic. At $t=10^{-6}$, states 8 and 7 have $\theta_8=7.5852$ and $\theta_7=6.5998$ hartree, $W_{87}=-6.73\times10^{-7}$ hartree and $d_{87}=-1.602\times10^{-7}$ hartree. The linear part of the numerator is
$$2(-6.73\times10^{-7})(-1.602\times10^{-7})=2.16\times10^{-13},$$
and the quadratic part is $0.26\times10^{-13}$, both in hartree squared. Their sum divided by the spacing of 0.9854 hartree is $2.45\times10^{-13}$ hartree. The coupling error is nearly a quarter of the coupling itself, but its effect on the level is smaller than the error by a factor of more than $10^5$.

For the eigenvalue column of the table, the small problems with and without single-precision errors were solved to 40 digits. For $t\le10^{-4}$ the differences were tested against the formula and agree within 3% of the largest change. At $t=10^{-2}$ the maximum changes differ by about 5%, with neglected higher-order terms no longer negligible. At $t=10^{-8}$ the largest $|W_{ij}|$ is $9.6\times10^{-8}$ hartree, while the largest $|d_{ij}|$ is several times $10^{-7}$ hartree. The quadratic term then supplies nearly all of the eigenvalue error, so the last row has reached the floor.

The diagonal has no such protection. An error there changes $\theta_i$ directly:
$$\Delta\lambda_i\simeq F_{ii}-\theta_iE_{ii}.$$
With the diagonal also in single precision at $t=10^{-6}$, the largest eigenvalue error rises from $2.0\times10^{-12}$ to $1.8\times10^{-6}$ hartree.

## Close levels split between blocks

The formula fails when a spacing is no longer large compared with the coupling. Consider two levels with negligible true coupling and spacing $g=\theta_1-\theta_2>0$. For small $g$, the error $F_{12}-\lambda E_{12}$ is nearly the same number $d$ at both levels, and the eigenvalue condition becomes
$$(\theta_1-\lambda)(\theta_2-\lambda)=d^2 .$$
Its solutions are
$$\lambda_\pm=\frac{\theta_1+\theta_2}{2}\pm\sqrt{\frac{g^2}{4}+d^2}.$$
The upper level therefore moves by $\sqrt{g^2/4+d^2}-g/2$. For $g\gg|d|$ this is $d^2/g$, the quadratic floor again. For $g\ll|d|$ it tends to $|d|$: the error is linear, but it does not diverge as the small denominator might suggest.

The sum is better protected. For $g=0$ the small problem has eigenvectors $(1,\pm1)$ and eigenvalues
$$\lambda=\frac{\theta+F_{12}}{1+E_{12}},\qquad \lambda'=\frac{\theta-F_{12}}{1-E_{12}}.$$
Putting them over a common denominator gives
$$\lambda+\lambda'-2\theta=\frac{2(\theta E_{12}^2-F_{12}E_{12})}{1-E_{12}^2}\simeq-2E_{12}d .$$
The sum changes only by a product of two rounding errors.

A separate test used two degenerate vectors at 1.7 hartree. Single precision split them by shifts of $-3.4\times10^{-9}$ and $+3.4\times10^{-9}$ hartree, equal to $|d|$ in size, while the sum moved by $-1.2\times10^{-16}$ hartree. If splittings matter, near-degenerate states belong in one double-precision block. If the pair is equally occupied and just the sum is wanted, separation does little harm.

## Orthogonality and density are less protected

The small eigenproblem returns $Q$ with $Q^T(S+E)Q=I$. The rotated vectors $Z=XQ$ satisfy
$$Z^TZ=Q^TSQ=I-Q^TEQ .$$
The columns of $Q$ are orthonormal with respect to the wrong overlap matrix, so the true orthogonality error of $Z$ is of first order in $E$.

For equally occupied states the density matrix built from $Z$ inherits this error. From $Q^T(S+E)Q=I$ it follows that $QQ^T=(S+E)^{-1}$, hence
$$ZZ^T=X(S+E)^{-1}X^T .$$
The correct projector is $P=XS^{-1}X^T$. Expanding the inverse gives
$$ZZ^T-P\simeq-XS^{-1}ES^{-1}X^T,$$
whose spectral norm is close to $\|E\|$ when $S$ is close to the identity. At $t=10^{-6}$ both norms are $9.65\times10^{-8}$.

The particle number is again protected. Using $S=(S+E)-E$,
$$\operatorname{tr}ZZ^T=\operatorname{tr}[(S+E)^{-1}S]=N-\operatorname{tr}[(S+E)^{-1}E].$$
Write $S=I+O$, where $O$ is off-diagonal. Then $(S+E)^{-1}\simeq I-O-E$, and because $\operatorname{tr}E=0$,
$$\operatorname{tr}ZZ^T-N\simeq\operatorname{tr}(OE)+\operatorname{tr}(E^2).$$
The measured trace error is $2.6\times10^{-13}$. A correct electron count is therefore no evidence of a density matrix accurate to the same level.

For an observable $A$ with matrix $A_X=X^TAX$, the leading error for $S\simeq I$ is $-\operatorname{tr}(A_XE)$. It vanishes if $A_X$ is diagonal, as is nearly true of the Hamiltonian here. A general observable has off-diagonal elements and receives a first-order error.

## What happens inside an iteration

The rotation by $Q$ does not change the space spanned by the vectors, provided that $Q$ is well conditioned and applied in double precision. The filter $p(H)$ then acts on the same space as before, since $p(H)XQ=[p(H)X]Q$. As long as the small problem stays well conditioned, errors in the small matrices therefore do not stop the subspace from converging. If the filter makes the columns nearly dependent, an error $E$ as large as the smallest eigenvalue of $S$ can leave $\hat S$ no longer positive definite, and the small problem can then fail.

They do stop the off-diagonal overlaps from tending to zero. Suppose the subspace has converged, with exact eigenvectors $v_i$ and energies $\varepsilon_i$, and write $Z=V(I+M)$ with small $M$. Let $E'=Q^TEQ$ and $F'=Q^TFQ$. For $i\ne j$, the first-order parts of $Z^TZ=I-E'$ and $Z^THZ=\hat\Lambda-F'$, where $\hat\Lambda$ is the diagonal matrix of computed eigenvalues, are
$$M_{ij}+M_{ji}=-E'_{ij},\qquad \varepsilon_iM_{ij}+\varepsilon_jM_{ji}=-F'_{ij}.$$
Subtracting $\varepsilon_i$ times the first equation from the second removes $M_{ij}$:
$$(\varepsilon_j-\varepsilon_i)M_{ji}=-(F'_{ij}-\varepsilon_iE'_{ij}).$$
With $d'_{ij}=F'_{ij}-\varepsilon_iE'_{ij}$, the amount of $v_j$ in column $i$ is
$$M_{ji}=\frac{d'_{ij}}{\varepsilon_i-\varepsilon_j}.$$

The filter multiplies $v_j$ by $p_j=p(\varepsilon_j)$, while normalization divides column $i$ by about $p_i$. The next overlap is therefore
$$S_{ij}^{\rm next}\simeq M_{ji}\frac{p_j}{p_i}+M_{ij}\frac{p_i}{p_j}.$$
A filter that grows toward low energies amplifies the deep states that rounding has mixed into the upper columns.

In the example a Chebyshev filter of degree 40 amplifies the lowest state $6.0\times10^3$ times more than the eighth. Taking the earlier $1.6\times10^{-7}$ hartree as a typical $d'$, and the spacing $7.585-0.812=6.773$ hartree, gives
$$\frac{1.6\times10^{-7}}{6.773}\times6.0\times10^3\approx1.4\times10^{-4}.$$
This is an order-of-magnitude estimate, since $d'$ differs from pair to pair. The observed maximum overlaps at cycles 10, 15 and 20 lie between $3\times10^{-5}$ and $1.0\times10^{-4}$. When the errors of the last cycle are inserted in the formula, the predicted maximum for the next overlap is $2.295\times10^{-5}$, equal to the measured value to the digits shown.

Single precision was switched on at cycle 4, when the largest overlap had dropped below $10^{-2}$. At cycle 20 the runs compare as follows.

| quantity | double | mixed |
|---|---|---|
| largest overlap after filter | $1.7\times10^{-13}$ | $3.2\times10^{-5}$ |
| subspace error | $1.9\times10^{-14}$ | $1.9\times10^{-14}$ |
| eigenvalue error (hartree) | $1.8\times10^{-14}$ | $2.2\times10^{-11}$ |
| orthogonality error | $1.1\times10^{-15}$ | $7.8\times10^{-8}$ |

The subspace error is the sine of the largest angle to the exact eight-state space. It is the same in both runs, as the argument about the span requires.

The larger eigenvalue error follows from the stalled overlaps. If column $i$ contains a deep state $j$ with amplitude $a$, then $S_{ij}\simeq a$ and $G_{ij}\simeq\varepsilon_ja$, so $W_{ij}\simeq(\varepsilon_j-\varepsilon_i)a$. The linear term in $\Delta\lambda_i$ becomes $-2ad_{ij}$. For $a=10^{-4}$ and $|d_{ij}|=1.6\times10^{-7}$ hartree its size is $3\times10^{-11}$ hartree, the observed order. A stronger filter raises this error, and the small-error analysis requires
$$\left|\frac{d'_{ij}}{\varepsilon_i-\varepsilon_j}\,\frac{p_j}{p_i}\right|\ll1$$
for all pairs.

## A form in which the errors do vanish

The original argument can be made true by changing what is multiplied. Form the residuals $r_j=y_j-\theta_jx_j$ in double precision, and only then round them to single. Two scalar products follow from the definitions:
$$x_i^Tr_j=G_{ij}-\theta_jS_{ij},\qquad r_i^Tx_j=G_{ij}-\theta_iS_{ij}.$$
Subtracting the first from the second eliminates $G_{ij}$, so for separated levels
$$S_{ij}=\frac{r_i^Tx_j-x_i^Tr_j}{\theta_j-\theta_i},\qquad G_{ij}=\theta_jS_{ij}+x_i^Tr_j .$$

The single-precision error of $x_i^Tr_j$ is at most $\gamma_{n+2}\sum_k|x_{ki}||r_{kj}|\le\gamma_{n+2}\|r_j\|$, by the Cauchy–Schwarz inequality. Now one factor is small term by term, so the error vanishes with the residual, down to the double-precision error in $r_j$ itself. Between $t=10^{-2}$ and $10^{-8}$, the error of the recovered overlaps falls from $1.0\times10^{-8}$ to $8.0\times10^{-15}$. The direct product stays near $10^{-7}$.

One full product $X^TR$, with $R$ holding the residuals as columns, supplies both matrices. The division by $\theta_j-\theta_i$ excludes close pairs, which again belong in a double-precision block. Whether this form also removes the stall in a filtered iteration was not tested.

## Choosing the precision

With $B$ equal diagonal blocks, a fraction $1-1/B$ of the distinct matrix entries lies off the diagonal blocks, for large $N$. If a single-precision product takes half the time of a double one, an assumption to be checked on the machine in use, the relative time for forming the matrices is
$$\frac1B+\frac12\left(1-\frac1B\right)=\frac12\left(1+\frac1B\right).$$
For $B=10$ this is 0.55. The gain cannot exceed a factor of two under that assumption, and smaller blocks leave more close pairs unprotected.

The analysis leads to these working rules:

- Start in double precision. Switch when the normalized overlap matrix is close to the identity and the filter condition above holds.
- Keep the diagonal blocks in double precision, and place close levels in the same block.
- Do not use the decay of the off-diagonal overlaps as a convergence test after the switch, because they stall. Use residuals, and allow for the mixing floor in them too.
- Compare the required accuracy of the density matrix with $\|E\|$, about $10^{-7}$ here. If orthogonality or general observables must be better than that, finish with a rotation computed wholly in double precision.

The numerical output below gives the remaining values for each amplitude and for selected cycles.

## Values computed for the example and the checks

```
grid points 200, states 8, spacing 0.08040 bohr
single-precision unit roundoff u = 5.960e-08
lowest levels (hartree): 0.8122 1.8123 2.7093 3.6634 4.6366 5.6162 6.5998 7.5852
Maximum over off-diagonal entries, mixing amplitude t:
 t=1e-02: |S_ij| 3.83e-02, |W_ij| 1.00e-01 hartree
   S error: storage 1.07e-09, arithmetic 1.04e-07, inputs only 8.80e-09
   residual form: W error 4.14e-08 hartree, S error 1.02e-08
   eigenvalue error 2.68e-08 hartree, formula 2.82e-08 hartree
 t=1e-04: |S_ij| 3.81e-04, |W_ij| 9.58e-04 hartree
   S error: storage 9.01e-12, arithmetic 1.17e-07, inputs only 1.19e-08
   residual form: W error 3.07e-10 hartree, S error 1.33e-10
   eigenvalue error 1.21e-10 hartree, formula 1.21e-10 hartree
 t=1e-06: |S_ij| 3.81e-06, |W_ij| 9.58e-06 hartree
   S error: storage 9.00e-14, arithmetic 6.05e-08, inputs only 8.16e-09
   residual form: W error 2.54e-12 hartree, S error 7.42e-13
   eigenvalue error 2.02e-12 hartree, formula 2.02e-12 hartree
 t=1e-08: |S_ij| 3.81e-08, |W_ij| 9.58e-08 hartree
   S error: storage 7.79e-16, arithmetic 5.50e-08, inputs only 7.66e-09
   residual form: W error 3.69e-14 hartree, S error 8.03e-15
   eigenvalue error 3.17e-13 hartree, formula 3.17e-13 hartree
States 8 and 7 at t=1e-06 (hartree):
  theta_8 7.585248, theta_7 6.599843
  W_87 -6.730e-07, d_87 -1.602e-07, contribution 2.448e-13
Diagonal also single, t=1e-06: eigenvalue error 1.78e-06 hartree
Density-matrix error norm 9.653e-08, norm of E 9.653e-08
Error of the density-matrix trace 2.6e-13
Degenerate pair at 1.7 hartree: |d| 3.446e-09 hartree
  shifts -3.446e-09, 3.446e-09; sum -1.2e-16 hartree
Filter degree 40, growth ratio 5.997e+03
Single precision used from cycle 4 of 20
 double 4: overlap 2.5e-05, subspace error 3.9e-04, eigenvalue error 2.5e-05 hartree, orthogonality 1.6e-15
 double 10: overlap 9.3e-13, subspace error 2.0e-10, eigenvalue error 2.0e-14 hartree, orthogonality 1.4e-15
 double 15: overlap 9.2e-13, subspace error 1.9e-14, eigenvalue error 1.5e-14 hartree, orthogonality 8.5e-16
 double 20: overlap 1.7e-13, subspace error 1.9e-14, eigenvalue error 1.8e-14 hartree, orthogonality 1.1e-15
 mixed 4: overlap 2.5e-05, subspace error 3.9e-04, eigenvalue error 2.5e-05 hartree, orthogonality 6.7e-08
 mixed 10: overlap 7.2e-05, subspace error 2.0e-10, eigenvalue error 1.9e-11 hartree, orthogonality 1.4e-07
 mixed 15: overlap 1.0e-04, subspace error 1.9e-14, eigenvalue error 2.0e-11 hartree, orthogonality 4.9e-08
 mixed 20: overlap 3.2e-05, subspace error 1.9e-14, eigenvalue error 2.2e-11 hartree, orthogonality 7.8e-08
Next overlap: measured 2.295e-05, predicted 2.295e-05
```
